Built-in potential and two-sided depletion in a NiO/Ga2O3 heterojunction

**Definitions and conventions**

A planar junction has p-type NiO at x < 0 and n-type Ga2O3 at x > 0. Labels p and n denote these two materials. Their acceptor and donor densities N_A and N_D are uniform, their static permittivities are ε_p and ε_n, and their band gaps are E_p and E_n. The elementary charge is q > 0, and ψ(x) is the electrostatic potential. Band edges are electron energies, so they fall where ψ rises:

E_C = E_C0 − qψ, E_V = E_V0 − qψ.

E_C0 and E_V0 are constants within each material and jump at x = 0, while ψ is continuous. Any atomic-scale interface dipole is contained in the jumps. The offsets are positive when the NiO edge is the higher one:

ΔE_C = E_C0(p) − E_C0(n), ΔE_V = E_V0(p) − E_V0(n).

Since E_C0 − E_V0 is the gap in each material, subtracting the two definitions gives

ΔE_V − ΔE_C = E_n − E_p.

Once the gaps are known, one offset therefore fixes the other. The energy from the NiO valence edge up to the Ga2O3 conduction edge at the interface is

E_i = E_C0(n) − E_V0(p) = E_p − ΔE_C = E_n − ΔE_V.

The dopants are at first taken as fully ionized and the carriers as nondegenerate. N_V is the effective density of states of the NiO valence band and N_C that of the Ga2O3 conduction band. Deep in each material, neutrality makes the majority density equal to the doping, so the Fermi level lies at

δ_p = kT ln(N_V/N_A) above E_V in NiO,
δ_n = kT ln(N_C/N_D) below E_C in Ga2O3.

The applied voltage V is positive when NiO is biased positive, which is forward bias.

**First derivation: level alignment and box charge**

In the neutral regions the definitions of δ_p and δ_n read

E_V0(p) − qψ_p = E_Fp − δ_p,
E_C0(n) − qψ_n = E_Fn + δ_n,

where E_Fp and E_Fn are the majority-carrier Fermi levels at the two contacts. Solving for the potentials and subtracting,

q(ψ_n − ψ_p) = E_i − δ_n − δ_p + E_Fp − E_Fn.

In equilibrium the Fermi levels coincide. The remaining potential difference is the built-in potential:

qV_bi = E_p − ΔE_C − δ_n − δ_p = E_n − ΔE_V − δ_n − δ_p.

A positive voltage on NiO lowers its electron energies, so E_Fp − E_Fn = −qV. With no voltage lost in the neutral layers, the total drop is

U = ψ_n − ψ_p = V_bi − V.

Now suppose that mobile carriers are absent for −x_p < x < x_n and that the material outside is neutral. Poisson's equation, εψ'' = −(charge density), becomes

ψ'' = qN_A/ε_p in depleted NiO,
ψ'' = −qN_D/ε_n in depleted Ga2O3.

The field vanishes at both outer edges, so one integration gives

ψ' = qN_A(x + x_p)/ε_p for −x_p < x < 0,
ψ' = qN_D(x_n − x)/ε_n for 0 < x < x_n.

Without interface sheet charge, εψ' is continuous at x = 0. Hence

N_A x_p = N_D x_n,

which is also overall neutrality. The field magnitudes at the interface, F_p and F_n, obey ε_pF_p = ε_nF_n: the material with the smaller permittivity carries the larger field. A second integration gives the drop on each side:

V_p = qN_A x_p²/(2ε_p), V_n = qN_D x_n²/(2ε_n).

Substituting x_p = N_D x_n/N_A,

V_p/V_n = ε_nN_D/(ε_pN_A).

To add the drops, define S = N_D x_n = N_A x_p, the number of uncovered charges per area on either side, together with

A = 1/(ε_nN_D), B = 1/(ε_pN_A).

Then V_n = qAS²/2 and V_p = qBS²/2, so

U = q(A + B)S²/2.

Since A + B = (ε_nN_D + ε_pN_A)/(ε_nε_pN_AN_D), and S = N_D x_n,

x_n² = 2ε_nε_pN_A U/[qN_D(ε_nN_D + ε_pN_A)],
x_p² = 2ε_nε_pN_D U/[qN_A(ε_nN_D + ε_pN_A)].

**Second derivation: carrier balance and the first integral**

The built-in potential also follows from minority carriers. In neutral NiO, mass action gives the electron density

n_p = N_C(p)N_V exp(−E_p/kT)/N_A,

where N_C(p) belongs to the NiO conduction band. In equilibrium, Boltzmann occupation with one Fermi level relates the distance between the two bulk conduction edges to the electron densities:

E_C(NiO bulk) − E_C(Ga2O3 bulk) = kT ln{[N_D/N_C]/[n_p/N_C(p)]}.

Inserting n_p cancels N_C(p):

E_C(NiO bulk) − E_C(Ga2O3 bulk) = E_p + kT ln(N_D/N_C) + kT ln(N_A/N_V)
= E_p − δ_n − δ_p.

The definition of the band edges makes the same distance equal to qV_bi + ΔE_C. Equating the two recovers the earlier V_bi. The same argument for holes gives a barrier qV_bi + ΔE_V = E_n − δ_n − δ_p. The electrostatic drop is common to both carriers, but their bulk-to-bulk barriers differ by E_n − E_p.

For the space charge, keep the majority carriers instead of removing them. In Ga2O3 let φ = ψ_n − ψ ≥ 0. Electrons follow n = N_D exp(−qφ/kT), so

φ'' = (qN_D/ε_n)[1 − exp(−qφ/kT)].

Multiply by φ' and integrate from the bulk, where φ = φ' = 0, to the interface, where φ = V_n:

F_n²/2 = (qN_D/ε_n){V_n − (kT/q)[1 − exp(−qV_n/kT)]}.

By Gauss's law the net charge per area on this side is qS = ε_nF_n. This defines S without a sharp depletion edge. If V_n is several times kT/q, the exponential is negligible, and

V_n = kT/q + qAS²/2.

In NiO the bending is φ = ψ − ψ_p and the holes follow p = N_A exp(−qφ/kT). The same integration gives V_p = kT/q + qBS²/2. Adding,

U − 2kT/q = q(A + B)S²/2.

This is the box-charge law with U reduced by 2kT/q. When U is much larger than 2kT/q, setting S = N_D x_n = N_A x_p returns the two widths found before.

The capacitance per area is C = q dS/dU. Differentiating the last relation gives 1 = q(A + B)S dS/dU, hence

C = 1/[(A + B)S] = 1/(x_n/ε_n + x_p/ε_p),

with x_n = S/N_D and x_p = S/N_A. Squaring and eliminating S²,

1/C² = 2(A + B)(V_bi − V − 2kT/q)/q.

While both V_n and V_p are several times kT/q, a straight-line extrapolation of 1/C² reaches zero at V = V_bi − 2kT/q, not at V_bi.

**What each derivation assumes**

Both derivations assume a planar junction, uniform doping, linear permittivities and no interface sheet charge. Under reverse bias the second also takes each majority quasi-Fermi level as flat through its own space-charge region.

The box derivation assumes that the edges of the charge are thin compared with the depleted layers. Once U is given, it does not need the form of the carrier statistics. The first integral does need Boltzmann statistics and full ionization, but it needs no sharp edge, and it supplies the leading thermal correction. It also neglects minority carriers in the space charge. That is safe in the example below, where both offsets are positive and many times kT: ΔE_C keeps electrons out of NiO, and ΔE_V keeps holes out of Ga2O3.

The two results part when one side is doped much more heavily. Let r = ε_nN_D/(ε_pN_A) be small. Box charge assigns V_p = rV_n to NiO, which may be less than kT/q; NiO is then not depleted. Expanding its first integral for V_p ≪ kT/q gives

V_p − (kT/q)[1 − exp(−qV_p/kT)] ≈ qV_p²/(2kT).

Equality of S on the two sides then requires

V_p ≈ [2r(kT/q)(V_n − kT/q)]^(1/2).

This falls as √r rather than as r, so the box model underestimates the NiO drop. In this limit V_p = (BkT)^(1/2) S is linear in S, so 1/C = AS + (BkT)^(1/2)/q. Squaring and using U = kT/q + qAS²/2 + V_p gives 1/C² = (2A/q)[U − (kT/q)(1 − r/2)]. The intercept then approaches V_bi − kT/q rather than V_bi − 2kT/q. Boltzmann statistics also require N_A to stay well below N_V, so this limit suits junctions with very lightly doped Ga2O3. The Ga2O3 width is still close to the one-sided limit x_n² = 2ε_nU/(qN_D), because nearly all of U lies there.

In the limit of equal materials, ΔE_C = ΔE_V = 0 and ε_p = ε_n, and the formulas for V_bi and the box widths reduce to those of a homojunction. The thermal correction and the √r law do not carry over to a strongly asymmetric homojunction. With no valence offset to hold them back, holes from a heavily doped p side spill into the lightly doped n side and add to its charge. If instead E_i < δ_n + δ_p, V_bi is negative: the equilibrium junction accumulates carriers and the depletion formulas do not apply.

Interface charge breaks an assumption shared by both routes. For s positive elementary charges per area at x = 0, Gauss's law changes the balance to N_Ax_p = N_Dx_n + s. With S = N_Dx_n,

2U/q = AS² + B(S + s)².

Collecting powers of S and taking the root that is positive at s = 0,

S = {−Bs + [2(A + B)U/q − ABs²]^(1/2)}/(A + B).

Positive interface charge thus shrinks the Ga2O3 depletion. At zero bias the Ga2O3 bands become flat when NiO carries the whole drop. Setting V_p = V_bi in its first integral gives that density:

s_flat = [2ε_pN_A(V_bi − kT/q)/q]^(1/2).

Deep acceptors break the assumption of full ionization. For a level E_A above the valence edge with degeneracy factor 4, the ionized density is

N_A⁻ = N_A/(1 + p/K), K = (N_V/4) exp(−E_A/kT).

Neutrality in the bulk, p_0 = N_A/(1 + p_0/K), gives p_0² + Kp_0 − KN_A = 0. The Fermi level lies kT ln(N_A/p_0) farther from the valence band, and V_bi falls by (kT/q) ln(N_A/p_0).

The thermal term of NiO changes too. It is the integral over φ of the missing fraction of charge, 1 − (N_A⁻ − p)/N_A, with p = p_0 exp(−qφ/kT). Using dφ = −(kT/q) dp/p,

(kT/q)∫₀^{p_0} [1/(K + p) + 1/N_A] dp
= (kT/q)[ln(1 + p_0/K) + p_0/N_A]
= (kT/q)[ln(N_A/p_0) + p_0/N_A].

The last step uses neutrality. The logarithm therefore reduces the charge twice: through V_bi and through the tail. This holds if the acceptors have time to reach equilibrium with the holes.

**A lightly doped NiO layer on Ga2O3**

Take T = 300 K, so kT/q = 0.02585 V. The inputs chosen for the example are E_p = 3.7 eV, E_n = 4.8 eV, ΔE_C = 1.2 eV, and relative permittivities 11.9 for NiO and 10.0 for Ga2O3. The third figure of each permittivity is a model choice, not a measured digit. The valence offset is then 1.2 + 4.8 − 3.7 = 2.3 eV. The chosen dopings are N_A = 2×10¹⁷ cm⁻³ and N_D = 4×10¹⁶ cm⁻³.

With rough masses of 1.0 for NiO holes and 0.28 for Ga2O3 electrons, in free-electron masses, the parabolic-band formula 2(2πmkT/h²)^(3/2) gives N_V = 2.51×10¹⁹ cm⁻³ and N_C = 3.72×10¹⁸ cm⁻³. Hence δ_p = 0.125 eV, δ_n = 0.117 eV, and

V_bi = 3.7 − 1.2 − 0.117 − 0.125 = 2.26 V.

The bulk barriers are 2.26 + 1.2 = 3.46 eV for electrons and 2.26 + 2.3 = 4.56 eV for holes. The partition is

V_p/V_n = (10.0 × 4)/(11.9 × 20) = 0.168,

so V_n = 2.258/1.168 = 1.93 V and V_p = 0.32 V. Both exceed kT/q by more than a factor of ten, so both sides are depleted. The Ga2O3 width is

x_n = [2 × 10.0 × 8.854×10⁻¹⁴ × 1.933/(1.602×10⁻¹⁹ × 4×10¹⁶)]^(1/2) cm
= 2.31×10⁻⁵ cm = 231 nm,

and x_p = 231/5 = 46 nm. The interface fields are F_n = 2V_n/x_n = 0.167 MV/cm and F_p = 0.167 × 10.0/11.9 = 0.141 MV/cm. The capacitance is 32.8 nF/cm².

At V = −100 V the total drop is 102.3 V. Both widths grow by (102.3/2.258)^(1/2) = 6.73, to 1555 nm and 311 nm. The fields rise by the same factor, to 1.13 MV/cm in Ga2O3 and 0.95 MV/cm in NiO, and C falls to 4.87 nF/cm².

A NiO layer of thickness t is fully depleted when x_p = t. Using V_n = V_p ε_pN_A/(ε_nN_D), the required drop is

U = [qN_At²/(2ε_p)][1 + ε_pN_A/(ε_nN_D)].

For t = 400 nm this is 169 V, a reverse bias of 167 V. Beyond it the widths above no longer apply, because NiO has no acceptors left to uncover.

**Reading the result beside real devices**

NiO/Ga2O3 diodes do use a staggered band alignment and p-type NiO on a lightly doped Ga2O3 drift layer. Heavier NiO doping than in this example moves the junction towards the one-sided case. The offsets depend on how the NiO is made, and their uncertainty can be several tenths of an electronvolt or more. Raising both by 0.5 eV, with all else fixed, lowers V_bi by 0.5 V and x_n at zero bias by 12%. At −100 V the same shift is only 0.5 V in 102 V, about 0.2% in width.

The other corrections at zero bias are as follows, each relative to the 231 nm width or to its donor charge of 9.2×10¹¹ cm⁻², with the other inputs held fixed.

- Carrier tails reduce the charge by 1.2%, as found from a finite-volume solution of Poisson's equation with mobile electrons and holes. Extrapolating 1/C² from that solution between −1 V and −5 V gives 2.206 V, equal at this precision to V_bi − 2kT/q.
- Acceptors 0.3 eV deep, an assumed depth, leave p_0 = 3.4×10¹⁵ cm⁻³. They lower V_bi by 0.02585 ln(2×10¹⁷/3.355×10¹⁵) = 0.106 V and, with both tails included, the charge by 5.4%.
- A positive interface density of 10¹¹ cm⁻² reduces x_n by 1.6%. Flat Ga2O3 bands require 2.4×10¹² cm⁻².
- Ga2O3 is anisotropic. Its relative permittivity is roughly 12 along another crystal direction; a test value of 12.4 raises x_n by 9.5%.
- At 450 K, with gaps and offsets held at their 300 K values, V_bi is 2.09 V and x_n is 3.8% smaller.
- Fermi–Dirac statistics raise V_bi by only 0.2 mV. Incomplete ionization of Ga2O3 donors, with an assumed depth of 30 meV and degeneracy factor 2, lowers it by 1.6 mV.

Breakdown and tunnelling limit the bias range rather than the equilibrium width. The planar field at −100 V is 14% of a rough 8 MV/cm breakdown field for Ga2O3. Field crowding at a device edge, left out here, would reduce that margin.

For tunnelling at −100 V from the NiO valence edge at the interface into the Ga2O3 conduction band, a triangular barrier of height E_i = 2.5 eV gives the one-band exponent

2∫[2m(E_i − qF_nx)]^(1/2) dx/ħ = 4(2m)^(1/2)E_i^(3/2)/(3ħqF_n) = 127,

with the integral running from 0 to E_i/(qF_n) and m the Ga2O3 electron mass. Paths that start inside NiO, where the valence edge lies higher, are somewhat easier: with triangular barriers in both materials and the masses above, the smallest exponent is about 116. The interface path starts near the middle of the Ga2O3 gap, where a one-band decay constant is too large. A two-band form, replacing the barrier energy E by E(1 − E/E_g) in each material, lowers the two exponents to about 105 and 101. Direct tunnelling is negligible in the model in every case. These exponents do not estimate leakage through traps, which this calculation omits.
